**Atomic-limit disproportionation of singly occupied eg sites**

The program tests that the reaction (1,1) → (0,2) costs \(U-3J-2P\) per pair of sites, where \(U\) is the intra-orbital repulsion, \(J\) the Hund exchange and \(Pn^2\) the breathing relaxation of a site with \(n\) eg electrons. It builds the site Hamiltonian from Coulomb integrals of real eg orbitals, diagonalizes it together with a quantum oscillator, and asserts the energies for \(n=0\) to 4. A root search gives the threshold \(U=2.2\) eV for \(J=0.6\) eV and \(P=0.2\) eV, and an enumeration over 12 independent sites confirms the lowest charge patterns just above and below both edges of the 0/2 window. A periodic network of shared oxygens between fixed metal sites is relaxed, with asserted gains of \(2P\) per pair for alternating order and \(7P/6\) for one neighbour transfer. Further assertions cover the Jahn–Teller energy, the degeneracy shift, the Madelung constant, the second-order hopping formula at small hopping, and the interaction energy of an uncorrelated metal. At \(U=1.9\) eV the pair cost is +0.1 eV without the lattice and −0.3 eV with it. The output also shows that hopping of 0.4 eV is too large for the atomic limit to decide the phase.

## Verification by program

```python
"""
Result under test: for sites with one eg electron on average, the atomic-limit
reaction (1,1) -> (0,2) costs U - 3J - 2P, so it is favourable for U < 3J + 2P.
U: intra-orbital repulsion, J: Hund exchange, n: eg occupation of a site,
P: breathing relaxation scale (site energy lowered by P n^2), t: hopping.
Energies are in eV and lengths in nm. The material parameters are rough
effective values in the regime of rare-earth nickelates.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import eval_legendre

U, J, P = 1.9, 0.6, 0.2
phonon = 0.08          # oxygen breathing quantum, eV
hopping = 0.4          # sigma hopping between eg orbitals, eV
spacing = 0.38         # distance between neighbouring metal sites, nm
permittivity = 30.0    # assumed relative permittivity for intersite charges
temperature = 300.0    # K
field = 1.0            # MV/cm
oxygen_mass = 15.999   # atomic mass units

# Coulomb integrals of the real eg orbitals by angular quadrature.
nodes, weights = np.polynomial.legendre.leggauss(8)
phis = 2 * np.pi * np.arange(12) / 12
cos_th, phi = [g.ravel() for g in np.meshgrid(nodes, phis, indexing="ij")]
w_ang = np.repeat(weights, 12) * 2 * np.pi / 12
sin_th = np.sqrt(1 - cos_th**2)
xyz = np.array([sin_th * np.cos(phi), sin_th * np.sin(phi), cos_th])
orbitals = np.array([
    np.sqrt(5 / (16 * np.pi)) * (3 * xyz[2]**2 - 1),
    np.sqrt(15 / (16 * np.pi)) * (xyz[0]**2 - xyz[1]**2)])
density = np.einsum("ag,bg,g->abg", orbitals, orbitals, w_ang)
cos_between = np.clip(xyz.T @ xyz, -1, 1)
angular = {k: np.einsum("abg,gh,cdh->abcd", density,
                        eval_legendre(k, cos_between), density, optimize=True)
           for k in (0, 2, 4)}
RATIO = 0.625          # F4/F2; the eg relations must hold for any ratio


def coulomb(u, j):
    """Integrals (ab|cd) from Slater parameters adjusted to u and j."""
    shape = angular[2] + RATIO * angular[4]
    f2 = j / shape[0, 1, 0, 1]
    f0 = u - f2 * shape[0, 0, 0, 0]
    return f0 * angular[0] + f2 * shape


# Fermion operators for two orbitals with two spins.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for p in range(4):
    op = np.eye(1)
    for q in range(4):
        op = np.kron(op, parity if q < p else lower if q == p else np.eye(2))
    annihilate.append(op)
occupation = np.rint(np.diag(sum(c.T @ c for c in annihilate))).astype(int)


def electronic_hamiltonian(u, j):
    eri = coulomb(u, j)
    ham = np.zeros((16, 16))
    for a, b, c, d in itertools.product(range(2), repeat=4):
        for s, r in itertools.product(range(2), repeat=2):
            ham += 0.5 * eri[a, b, c, d] * (
                annihilate[2*a+s].T @ annihilate[2*c+r].T
                @ annihilate[2*d+r] @ annihilate[2*b+s])
    return ham


def sector(ham, n):
    index = np.where(occupation == n)[0]
    return ham[np.ix_(index, index)]


def site_energies(u, j, p, quantum, n_max=4, cutoff=100):
    """Ground energies of electrons plus oscillator, zero-point part dropped."""
    ham = electronic_hamiltonian(u, j)
    b = np.diag(np.sqrt(np.arange(1, cutoff)), 1)
    energies = []
    for n in range(n_max + 1):
        block = sector(ham, n)
        osc = quantum * b.T @ b - np.sqrt(p * quantum) * n * (b + b.T)
        full = np.kron(block, np.eye(cutoff)) + np.kron(np.eye(len(block)), osc)
        energies.append(np.linalg.eigvalsh(full)[0])
    return np.array(energies)


eri = coulomb(U, J)
U_inter = eri[0, 0, 1, 1]
assert abs(eri[1, 1, 1, 1] - U) < 1e-10
assert abs(U_inter - (U - 2 * J)) < 1e-10
ham_el = electronic_hamiltonian(U, J)
levels = [np.linalg.eigvalsh(sector(ham_el, n)) for n in range(5)]
formula_el = np.array([0, 0, U - 3*J, 3*U - 5*J, 6*U - 10*J])
assert np.allclose([e[0] for e in levels], formula_el, atol=1e-9)
assert np.allclose(levels[2], [U-3*J]*3 + [U-J]*2 + [U+J], atol=1e-9)

occ = np.arange(5)
for quantum in (phonon, 0.12):
    site = site_energies(U, J, P, quantum)
    assert np.allclose(site, formula_el - P * occ**2, atol=1e-6)
site = site_energies(U, J, P, phonon)
pair_cost = site[0] + site[2] - 2 * site[1]
assert abs(pair_cost - (U - 3*J - 2*P)) < 1e-6


def pair_cost_at(u):
    e = site_energies(u, J, P, phonon, n_max=2, cutoff=60)
    return e[0] + e[2] - 2 * e[1]


threshold = brentq(pair_cost_at, 1.0, 3.5, xtol=1e-9)
assert abs(threshold - (3*J + 2*P)) < 1e-6


def best_pattern(u):
    """Occupations present in the lowest state of 12 independent sites."""
    e = site_energies(u, J, P, phonon)
    best = (np.inf, None)
    for n4, n3, n2 in itertools.product(range(4), range(5), range(7)):
        n1 = 12 - 4*n4 - 3*n3 - 2*n2
        if n1 >= 0:
            count = np.array([12-n1-n2-n3-n4, n1, n2, n3, n4])
            present = tuple(int(i) for i in np.nonzero(count)[0])
            best = min(best, (float(count @ e), present))
    return best[1]


lower_edge = J + 2 * P
assert best_pattern(threshold + 0.02) == (1,)
assert best_pattern(threshold - 0.02) == (0, 2)
assert best_pattern(lower_edge + 0.02) == (0, 2)
assert best_pattern(lower_edge - 0.02) == (0, 4)
example_pattern = best_pattern(U)

# Periodic network in which each oxygen is shared by two metal sites.
omega = phonon * const.e / const.hbar
spring = 0.5 * oxygen_mass * const.atomic_mass * omega**2 / const.e * 1e-18
force = np.sqrt(P * spring / 3)
octahedron = minimize(lambda q: 3*spring*(q[0]/100)**2 - 6*force*q[0]/100,
                      [0.0])
assert abs(octahedron.fun + P) < 1e-6
L = 4
cells = list(itertools.product(range(L), repeat=3))
number = {cell: i for i, cell in enumerate(cells)}
stretch = np.zeros((6 * L**3, 3 * L**3))
owner = np.zeros((6 * L**3, L**3))
row = 0
for cell in cells:
    for axis in range(3):
        other = list(cell)
        other[axis] = (other[axis] + 1) % L
        for end, sign in ((cell, 1.0), (tuple(other), -1.0)):
            stretch[row, 3 * number[cell] + axis] = sign
            owner[row, number[end]] = 1.0
            row += 1


def lattice_energy(u, n):
    change = stretch @ u
    return 0.5 * spring * change @ change - force * (owner @ n) @ change


def relax(n):
    u = np.linalg.solve(spring * stretch.T @ stretch,
                        force * stretch.T @ owner @ n)
    return u, lattice_energy(u, n)


ordered = np.array([2.0 if sum(c) % 2 == 0 else 0.0 for c in cells])
u_order, e_order = relax(ordered)
network_gain = -e_order / (L**3 / 2)
assert abs(network_gain - 2 * P) < 1e-9
bond_change = np.max(np.abs(u_order))
assert abs(bond_change - np.sqrt(P / (3 * spring))) < 1e-9
single = np.ones(L**3)
single[number[(0, 0, 0)]], single[number[(0, 0, 1)]] = 2.0, 0.0
single_gain = -relax(single)[1]
assert abs(single_gain - 7 * P / 6) < 1e-9
rng = np.random.default_rng(3)
trial = rng.integers(0, 3, L**3).astype(float)
grid = trial.reshape(L, L, L)
squares = sum(np.sum((grid - np.roll(grid, -1, a))**2) for a in range(3))
assert abs(relax(trial)[1] + P / 12 * squares) < 1e-9
moved = ordered.copy()
moved[number[(0, 0, 0)]] -= 1
moved[number[(0, 0, 1)]] += 1
vertical_lattice = lattice_energy(u_order, moved) - e_order
assert abs(vertical_lattice - 4 * P) < 1e-9
vertical_cost = vertical_lattice - levels[2][0]

# Jahn-Teller part for one electron whose orbital pushes on sigma bonds.
axes = np.array([[-0.5, np.sqrt(3)/2], [-0.5, -np.sqrt(3)/2], [1.0, 0.0]])
ratios = []
for angle in (0.0, 0.4, 1.1):
    push = (axes @ [np.cos(angle), np.sin(angle)])**2
    free = minimize(lambda q: np.sum(q**2 - 2*push*q), np.zeros(3)).fun
    equal = minimize(lambda q: 3*q[0]**2 - 2*np.sum(push)*q[0], [0.0]).fun
    ratios.append(free / equal - 1)
assert np.allclose(ratios, 0.5, atol=1e-5)
jahn_teller = P * ratios[0]

# Free-energy shift from spin and orbital degeneracy.
kT = const.k * temperature / const.e
free_energy = [-kT * np.log(np.sum(np.exp(-(e - e[0]) / kT))) for e in levels]
entropy_shift = free_energy[0] + free_energy[2] - 2 * free_energy[1]
assert abs(entropy_shift - kT * np.log(16 / 3)) < 1e-8

# Coulomb energy of alternating charges +1 and -1 on the metal sites.
R = 10
madelung = 0.0
line = np.arange(-R, R + 1)
gx, gy, gz = np.meshgrid(line, line, line, indexing="ij")
dist = np.sqrt(gx**2 + gy**2 + gz**2)
share = np.ones_like(dist)
for g in (gx, gy, gz):
    share *= np.where(np.abs(g) == R, 0.5, 1.0)
mask = dist > 0
madelung = -np.sum((share * (-1.0)**np.abs(gx + gy + gz))[mask] / dist[mask])
odd = np.arange(1, 20, 2)
mm, nn = np.meshgrid(odd, odd)
rapid = 12*np.pi*np.sum(1/np.cosh(np.pi/2*np.sqrt(mm**2 + nn**2))**2)
assert abs(madelung - rapid) < 1e-3
coulomb_gain = madelung * const.e / (
    4 * np.pi * const.epsilon_0 * permittivity * spacing * 1e-9)

# Second-order hopping from a triplet site to six empty neighbours.


def star_shift(t):
    h = np.zeros((14, 14))
    for nb in range(6):
        v = axes[nb // 2]
        h[0:2, 2+2*nb:4+2*nb] = -t * np.outer(v, v)
    h = h + h.T
    pairs = list(itertools.combinations(range(14), 2))
    basis = np.zeros((196, len(pairs)))
    for col, (i, j) in enumerate(pairs):
        basis[14*i+j, col], basis[14*j+i, col] = np.sqrt(0.5), -np.sqrt(0.5)
    two = basis.T @ (np.kron(h, np.eye(14)) + np.kron(np.eye(14), h)) @ basis
    two[0, 0] -= vertical_cost       # the first pair fills the central site
    return np.linalg.eigvalsh(two)[0] + vertical_cost


small = 0.005
assert abs(star_shift(small) / (-6*small**2/vertical_cost) - 1) < 3e-3
second_order = 6 * hopping**2 / vertical_cost


# Uniform unpolarized, uncorrelated metal with one electron per site.
def band_energy(points):
    k = 2 * np.pi * (np.arange(points) + 0.5) / points
    cosines = np.array(np.meshgrid(np.cos(k), np.cos(k), np.cos(k))).reshape(3, -1)
    h = -2 * np.einsum("ak,ai,aj->kij", cosines, axes, axes)
    e = np.sort(np.linalg.eigvalsh(h).ravel())
    return 2 * np.sum(e[:points**3 // 2]) / points**3


band = band_energy(32)
assert abs(band - band_energy(24)) < 5e-3
probability = 0.25**occupation * 0.75**(4 - occupation)
metal_interaction = float(probability @ np.diag(ham_el))
assert abs(metal_interaction - (3*U - 5*J) / 8) < 1e-9
metal_pair = 2 * (band * hopping + metal_interaction)
critical_hopping = (pair_cost / 2 - metal_interaction) / band
field_work = field * 1e8 * spacing * 1e-9

print("INPUTS (rough effective values, rare-earth nickelate regime)")
print(f"U = {U:.2f} eV")
print(f"J = {J:.2f} eV")
print(f"P = {P:.2f} eV")
print(f"breathing quantum = {phonon:.3f} eV")
print(f"hopping t = {hopping:.2f} eV")
print(f"metal-metal spacing = {spacing:.2f} nm")
print(f"assumed relative permittivity = {permittivity:.0f}")
print(f"temperature = {temperature:.0f} K")
print(f"field = {field:.1f} MV/cm")
print("ATOMIC LIMIT")
print(f"inter-orbital repulsion U' = {U_inter:.3f} eV")
print("two-electron levels =", " ".join(f"{e:.3f}" for e in levels[2]), "eV")
print("lowest electronic energies n=0..4 =",
      " ".join(f"{e[0] + 0.0:.3f}" for e in levels), "eV")
print("with breathing, n=0..4 =",
      " ".join(f"{e + 0.0:.3f}" for e in site + 1e-12), "eV")
print(f"pair cost without lattice = {levels[2][0]:.3f} eV")
print(f"pair cost with lattice = {pair_cost:.3f} eV")
print(f"the same = {pair_cost*const.e*const.N_A/1000:.1f} kJ per mol of pairs")
print(f"threshold in U from root search = {threshold:.4f} eV")
print(f"lower edge of 0/2 window = {lower_edge:.3f} eV")
print("occupations in lowest pattern at example U =", example_pattern)
print("SHARED-OXYGEN NETWORK")
print(f"bond spring = {spring:.0f} eV/nm^2")
print(f"lattice gain per ordered pair = {network_gain:.3f} eV")
print(f"lattice gain, one neighbour transfer = {single_gain:.4f} eV")
print(f"cost of one neighbour transfer = {levels[2][0]-single_gain:.4f} eV")
print(f"bond-length change in ordered state = +/-{bond_change:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"classical Jahn-Teller energy per n=1 site = {jahn_teller:.3f} eV")
print(f"pair cost with classical Jahn-Teller energy = {pair_cost + 2*jahn_teller:.3f} eV")
print(f"thermal energy kT = {kT:.4f} eV")
print(f"degeneracy shift of pair cost = +{entropy_shift:.4f} eV")
print(f"Madelung constant = {madelung:.4f}")
print(f"intersite Coulomb gain per pair = {coulomb_gain:.3f} eV")
print(f"field work on one neighbour transfer = {field_work:.4f} eV")
print(f"frozen-lattice cost of moving one electron = {vertical_cost:.3f} eV")
print(f"second-order hopping gain per pair = {second_order:.3f} eV")
print(f"metal band energy per site = {band:.3f} t = {band*hopping:.3f} eV")
print(f"metal interaction energy per site = {metal_interaction:.4f} eV")
print(f"metal energy per pair, relative to (1,1) = {metal_pair:.3f} eV")
print(f"t where unpolarized metal equals atomic 0/2 energy = {critical_hopping:.3f} eV")
print("every check passed")
```

It prints:

```
INPUTS (rough effective values, rare-earth nickelate regime)
U = 1.90 eV
J = 0.60 eV
P = 0.20 eV
breathing quantum = 0.080 eV
hopping t = 0.40 eV
metal-metal spacing = 0.38 nm
assumed relative permittivity = 30
temperature = 300 K
field = 1.0 MV/cm
ATOMIC LIMIT
inter-orbital repulsion U' = 0.700 eV
two-electron levels = 0.100 0.100 0.100 1.300 1.300 2.500 eV
lowest electronic energies n=0..4 = 0.000 0.000 0.100 2.700 5.400 eV
with breathing, n=0..4 = 0.000 -0.200 -0.700 0.900 2.200 eV
pair cost without lattice = 0.100 eV
pair cost with lattice = -0.300 eV
the same = -28.9 kJ per mol of pairs
threshold in U from root search = 2.2000 eV
lower edge of 0/2 window = 1.000 eV
occupations in lowest pattern at example U = (0, 2)
SHARED-OXYGEN NETWORK
bond spring = 1225 eV/nm^2
lattice gain per ordered pair = 0.400 eV
lattice gain, one neighbour transfer = 0.2333 eV
cost of one neighbour transfer = -0.1333 eV
bond-length change in ordered state = +/-0.0074 nm
NEGLECTED EFFECTS
classical Jahn-Teller energy per n=1 site = 0.100 eV
pair cost with classical Jahn-Teller energy = -0.100 eV
thermal energy kT = 0.0259 eV
degeneracy shift of pair cost = +0.0433 eV
Madelung constant = 1.7476
intersite Coulomb gain per pair = 0.221 eV
field work on one neighbour transfer = 0.0380 eV
frozen-lattice cost of moving one electron = 0.700 eV
second-order hopping gain per pair = 1.371 eV
metal band energy per site = -2.227 t = -0.891 eV
metal interaction energy per site = 0.3375 eV
metal energy per pair, relative to (1,1) = -1.106 eV
t where unpolarized metal equals atomic 0/2 energy = 0.219 eV
every check passed
```
